# Where barrierless copper and ruthenium square wires have equal resistivity

## Problem

A long straight wire has a square cross-section of side $w$, all of it conducting metal: there is no barrier or liner. Its walls scatter electrons diffusely. Two metals are compared, with bulk resistivity $\rho_0$, mean free path $\lambda$ and product $a=\rho_0\lambda$:

- Cu: $\rho_0=1.68\ \mu\Omega\,\mathrm{cm}$, $a=6.7\times10^{-16}\ \Omega\,\mathrm{m^2}$;
- Ru: $\rho_0=7.8\ \mu\Omega\,\mathrm{cm}$, $a=5.14\times10^{-16}\ \Omega\,\mathrm{m^2}$.

Treat each metal as having a spherical Fermi surface and a single mean free path. Leave out grain boundaries, wall roughness and the quantization of transverse motion.

(a) Derive the conductivity of the wire from the Boltzmann equation, and its leading size correction for $w\gg\lambda$.

(b) Use the leading correction to find the width at which the two resistivities are equal. Which metal is better on each side of it?

(c) Is the leading correction valid at that width? Find the narrow-wire limit, then the crossing given by the full solution of (a).

(d) How far does the crossing move if the product $a$ of Cu changes by 5 percent?

## Solution

### (a) Conductivity of a wire with diffuse walls

Let the field $E$ point along the wire axis $z$, and let the electron charge be $-e$. Write the distribution as $f_0(\varepsilon)+\delta f$. To first order in $E$, the steady Boltzmann equation with relaxation time $\tau$ is

$$\mathbf v\cdot\nabla\delta f+\frac{\delta f}{\tau}=eEv_z\frac{\partial f_0}{\partial\varepsilon}.$$

In the bulk the gradient vanishes, so $\delta f_{\rm bulk}=eE\tau v_z\,\partial f_0/\partial\varepsilon$. In the wire, set $\delta f=g\,\delta f_{\rm bulk}$. The factor $g$ is the response relative to bulk. Along a trajectory with path length $s$, $\mathbf v\cdot\nabla=v\,d/ds$. Dividing by $\delta f_{\rm bulk}/\tau$ and using $\lambda=v\tau$ gives

$$\lambda\frac{dg}{ds}+g=1.$$

A diffuse wall re-emits electrons without memory of their direction. The arriving $\delta f$ is odd in $v_z$, so it carries no net number of electrons to the wall, and the re-emitted distribution is $f_0$. Thus $g=0$ on leaving a wall. If $L$ is the distance back along the trajectory to the wall,

$$g=1-e^{-L/\lambda}.$$

The current density is proportional to the sum of $v_z\delta f$, hence to $\int d\Omega\,\cos^2\theta\,g$, with $\theta$ measured from the axis. In the bulk $g=1$ and this integral is $4\pi/3$. Averaging over the cross-section, the ratio of wire to bulk conductivity is

$$S=\frac{3}{4\pi w^2}\int dA\int d\Omega\,\cos^2\theta\left(1-e^{-L/\lambda}\right),\qquad \rho=\frac{\rho_0}{S}. \tag{1}$$

For $w\gg\lambda$, the exponential matters only within a few mean free paths of a wall. Consider one wall and an electron moving away from it, with velocity direction having component $n>0$ along the inward normal. At depth $d$, $L=d/n$, so

$$\int dA\,e^{-L/\lambda}\simeq w\int_0^\infty e^{-d/(n\lambda)}\,dd=w\lambda n.$$

Measure the in-plane angle $\phi$ from the normal, so that $n=\sin\theta\cos\phi$. The directions leaving this wall give

$$\int_{n>0}d\Omega\,\cos^2\theta\,n=\int_0^\pi\sin^2\theta\cos^2\theta\,d\theta\int_{-\pi/2}^{\pi/2}\cos\phi\,d\phi=\frac{\pi}{8}\times2=\frac{\pi}{4}.$$

The four walls add:

$$1-S\simeq\frac{3}{4\pi w^2}\times4\times w\lambda\times\frac{\pi}{4}=\frac34\frac{\lambda}{w}.$$

Adding them counts twice the regions near corners where two walls matter. Those regions have area of order $\lambda^2$, so the error in $S$ is of order $(\lambda/w)^2$. To the same order $1/S\simeq1+3\lambda/(4w)$, and therefore

$$\boxed{\rho(w)\simeq\rho_0+\frac34\frac{a}{w}\qquad(w\gg\lambda).} \tag{2}$$

The product $a$ sets the size penalty, while $\rho_0$ sets the resistivity from which that penalty starts.

### (b) Crossing of the wide-wire laws

Since $1\ \mu\Omega\,\mathrm{cm\,nm}=10^{-17}\ \Omega\,\mathrm{m^2}$, the products are $a_{\rm Cu}=67.0$ and $a_{\rm Ru}=51.4\ \mu\Omega\,\mathrm{cm\,nm}$. By (2), the resistivity difference is

$$\rho_{\rm Cu}(w)-\rho_{\rm Ru}(w)=\frac{3}{4w}(a_{\rm Cu}-a_{\rm Ru})-(\rho_{0,\rm Ru}-\rho_{0,\rm Cu}).$$

Both brackets are positive. The difference falls steadily with $w$, from large positive values to $-6.12\ \mu\Omega\,\mathrm{cm}$, so it vanishes at one width:

$$w_*=\frac34\,\frac{a_{\rm Cu}-a_{\rm Ru}}{\rho_{0,\rm Ru}-\rho_{0,\rm Cu}}
=\frac{0.75\times15.6}{6.12}\ \mathrm{nm}=1.91\ \mathrm{nm}. \tag{3}$$

Above $w_*$ Cu has the lower resistivity; below it Ru does. To find their common value, insert $3/(4w_*)=(\rho_{0,\rm Ru}-\rho_{0,\rm Cu})/(a_{\rm Cu}-a_{\rm Ru})$ in the Cu law:

$$\rho_*=\rho_{0,\rm Cu}+a_{\rm Cu}\frac{\rho_{0,\rm Ru}-\rho_{0,\rm Cu}}{a_{\rm Cu}-a_{\rm Ru}}
=1.68+67.0\times\frac{6.12}{15.6}=28.0\ \mu\Omega\,\mathrm{cm}.$$

The coefficient $3/4$ has dropped out. A different coefficient, if common to both metals, would move the crossing width in proportion but leave this resistivity unchanged.

### (c) Validity, narrow wires and the full crossing

The mean free paths follow from $\lambda=a/\rho_0$:

$$\lambda_{\rm Cu}=\frac{67.0}{1.68}=39.9\ \mathrm{nm},\qquad
\lambda_{\rm Ru}=\frac{51.4}{7.8}=6.59\ \mathrm{nm}.$$

At $w_*$, $w/\lambda$ is 0.048 for Cu and 0.29 for Ru. Neither satisfies $w\gg\lambda$. Equation (3) is thus an extrapolation, and (1) has to be evaluated without expanding in $\lambda/w$.

**Reducing the integral.** Measure lengths in units of $w$ and set $k=w/\lambda$. If $\ell$ is the distance back to the wall projected on the cross-section, then $L=\ell w/\sin\theta$ and

$$\frac{L}{\lambda}=\frac{\ell}{\mu},\qquad \mu=\frac{\sin\theta}{k}.$$

For a fixed in-plane direction, divide the unit square into parallel chords. Now measure $\phi$ from a side of the square. By symmetry it is enough to take $0<\phi<\pi/4$; write $c=\cos\phi$ and $s=\sin\phi$.

The chords form a central band of width $c-s$, in which each has length $C_0=1/c$, and two corner bands of width $s$ each. In a corner band the chord length $C$ grows linearly from 0 to $C_0$, so an element of width is $(s/C_0)\,dC=sc\,dC$.

On a chord of length $C$, $\ell$ runs from 0 to $C$, and

$$\int_0^C\left(1-e^{-\ell/\mu}\right)d\ell=C-\mu\left(1-e^{-C/\mu}\right).$$

Integrating this over the bands gives the area integral

$$\begin{aligned}
I={}&(c-s)\left[C_0-\mu\left(1-e^{-C_0/\mu}\right)\right]\\
&+2sc\left[\frac{C_0^2}{2}-\mu C_0+\mu^2\left(1-e^{-C_0/\mu}\right)\right].
\end{aligned}$$

Eight equal sectors of $\phi$ and two equal halves of the $\theta$ range turn (1) into

$$S(k)=\frac{12}{\pi}\int_0^{\pi/4}d\phi\int_0^{\pi/2}d\theta\,\sin\theta\cos^2\theta\,I. \tag{4}$$

**Narrow-wire limit.** When $k\to0$, most directions have $L\ll\lambda$, so $1-e^{-L/\lambda}\simeq k\ell/\sin\theta$. Directions within an angle of order $k$ of the axis are exceptions, but their solid angle is of order $k^2$, and they do not affect the leading term. With $\langle\ell\rangle$ the average over position and in-plane direction,

$$S\simeq\frac{3}{4\pi}\,k\,(2\pi\langle\ell\rangle)\int_0^\pi\cos^2\theta\,d\theta
=\frac{3\pi}{4}\langle\ell\rangle k.$$

A chord contributes $\int_0^C\ell\,d\ell=C^2/2$. Summing over the same bands,

$$\int dA\,\ell=\frac{c-s}{2c^2}+2sc\int_0^{1/c}\frac{C^2}{2}\,dC
=\frac{c-s}{2c^2}+\frac{s}{3c^2}=\frac1{2c}-\frac{s}{6c^2}.$$

Between 0 and $\pi/4$, the integral of $1/c$ is $\operatorname{arsinh}1$ and that of $s/c^2$ is $\sqrt2-1$. Hence

$$\langle\ell\rangle=\frac4\pi\left[\frac{\operatorname{arsinh}1}{2}-\frac{\sqrt2-1}{6}\right],$$

and

$$S\simeq Bk,\qquad B=\frac{3\operatorname{arsinh}1-\sqrt2+1}{2}=1.115.$$

Since $\rho_0/k=a/w$, the resistivity becomes

$$\rho(w)\simeq\frac{a}{Bw}=0.897\,\frac{a}{w}\qquad(w\ll\lambda). \tag{5}$$

The bulk resistivity has disappeared from the leading term: walls, not bulk collisions, now limit the flight of most electrons. The limit is approached slowly, because the next term in $S$ is of order $k^2\ln(1/k)$: at $w=2.13$ nm, (5) gives 28.2 and $21.6\ \mu\Omega\,\mathrm{cm}$ for Cu and Ru against the full value 30.9 for both, and the full ratio $\rho_{\rm Cu}/\rho_{\rm Ru}$ is still only 1.12 at 1 nm. The ratio $\rho_{\rm Cu}/\rho_{\rm Ru}$ tends to $67.0/51.4=1.30$, so Ru is better in sufficiently narrow wires. In wide wires the ratio tends to $1.68/7.8=0.22$, so Cu is better. The full curves, being continuous, must cross.

**Numerical crossing.** Evaluating (4) by Gauss–Legendre quadrature and solving $\rho_{\rm Cu}(w)=\rho_{\rm Ru}(w)$ with a bracketing root search gives

$$\boxed{w_\times=2.13\ \mathrm{nm},\qquad \rho_\times=30.9\ \mu\Omega\,\mathrm{cm}.}$$

At 150 widths spaced logarithmically from 0.1 to 200 nm, the resistivity difference changes sign once. The crossing near 2 nm therefore survives in the full classical model.

The wide-wire law and the full solution compare as follows, with resistivities in $\mu\Omega\,\mathrm{cm}$:

| $w$ (nm) | Cu, eq. (2) | Ru, eq. (2) | Cu, full | Ru, full |
|---:|---:|---:|---:|---:|
| 1 | 51.9 | 46.4 | 63.2 | 56.7 |
| 2 | 26.8 | 27.1 | 32.8 | 32.4 |
| 3 | 18.4 | 20.7 | 22.6 | 24.2 |
| 5 | 11.7 | 15.5 | 14.4 | 17.5 |
| 10 | 6.7 | 11.7 | 8.1 | 12.5 |
| 20 | 4.2 | 9.7 | 4.9 | 10.0 |

At 2 nm they disagree about which metal is better, but in each the two metals differ by only about 1 percent.

**Why the simple estimate is close.** At $w_\times$, equation (2) is too low by 18.4 percent for Cu and 16.3 percent for Ru, relative to the full resistivity. Call these fractions $\epsilon_{\rm Cu}$ and $\epsilon_{\rm Ru}$. The wide-wire values there are $(1-\epsilon_{\rm Cu})\rho_\times$ and $(1-\epsilon_{\rm Ru})\rho_\times$. Subtracting them gives

$$\frac{3}{4w_\times}(a_{\rm Cu}-a_{\rm Ru})-(\rho_{0,\rm Ru}-\rho_{0,\rm Cu})
=-(\epsilon_{\rm Cu}-\epsilon_{\rm Ru})\rho_\times.$$

Solving for the width,

$$w_\times=\frac{\tfrac34(a_{\rm Cu}-a_{\rm Ru})}{(\rho_{0,\rm Ru}-\rho_{0,\rm Cu})-(\epsilon_{\rm Cu}-\epsilon_{\rm Ru})\rho_\times}
\simeq\frac{11.7}{6.12-0.021\times30.9}\ \mathrm{nm}\simeq2.1\ \mathrm{nm}.$$

Only the difference of the fractional errors enters. Equation (2) locates the crossing better than it gives either resistivity because its errors for the two metals are similar at this width.

**Resistance of the line.** At equal width, equal resistivity also means equal resistance per length, $\rho/w^2$. Its value at the crossing is $76.5\ \mathrm{k\Omega/\mu m}$ from (2) and $67.9\ \mathrm{k\Omega/\mu m}$ from the full solution. The latter is smaller despite the higher resistivity because its crossing lies at a larger width.

The absence of a barrier matters here. Suppose a nonconducting liner occupied part of the Cu line while Ru still filled the same outer width. Cu would then have the higher resistance at $w_\times$. For a fixed liner thickness its effect fades in wide lines, where Cu wins, so equal resistance would occur at an outer width larger than $w_\times$. The shift is large: in the same model, a liner of 0.3 nm on each side moves it to about 6.5 nm, and one of 1 nm to about 12 nm. The 2 nm result therefore does not carry over to lined Cu.

### (d) Sensitivity to the product for copper

In (3) the numerator contains a small difference of two larger products. With the other inputs fixed,

$$\frac{\delta w_*}{w_*}=\frac{\delta a_{\rm Cu}}{a_{\rm Cu}-a_{\rm Ru}}
=\frac{a_{\rm Cu}}{a_{\rm Cu}-a_{\rm Ru}}\,\frac{\delta a_{\rm Cu}}{a_{\rm Cu}}
=\frac{67.0}{15.6}\,\frac{\delta a_{\rm Cu}}{a_{\rm Cu}}
=4.3\,\frac{\delta a_{\rm Cu}}{a_{\rm Cu}}.$$

In the wide-wire estimate, a 5 percent change in $a_{\rm Cu}$ thus moves the crossing by about 21 percent. Lowering and raising it by this amount gives 1.50 and 2.32 nm from (3). Repeating the full calculation, with $\rho_{0,\rm Cu}$ fixed so that $\lambda_{\rm Cu}$ changes too, gives 1.60 and 2.68 nm, a larger shift of 25 to 26 percent. The supplied products thus support a crossing near 2 nm, but not a prediction to a tenth of a nanometre.

There is also a limit set by the model itself. A 2 nm Cu wire is only about eight atoms across, and its width is only about four times the free-electron Fermi wavelength of 0.46 nm. Transverse quantization can then change both the number of conducting channels and their scattering. Grain boundaries, rough walls and the anisotropy of hexagonal Ru can shift the two curves by different amounts. The result is the crossing of two classical model curves, not a measured or predicted boundary between real Cu and Ru wires.
